**Heat carried below a gigahertz phononic gap**

For classical Debye modes with lifetime A/ω², the share of the lattice conductivity κ carried below a frequency f_gap is f_gap/f_cut, where f_cut is the Debye cutoff. The program asserts this by direct quadrature and checks the flat spectrum with a sum over discrete plane waves in a box. With a sound speed v of 4 km/s, κ = 50 W/(m K) and a 10 THz cutoff, modes below 10 GHz carry 0.1 percent, and a gap from 5 to 10 GHz lowers κ to 49.975 W/(m K). Further assertions cover other lifetime exponents, Bose statistics, bent dispersion, anisotropy, point defects and finite size. For a quarter-wave stack, transfer matrices with numerical group velocities confirm that the mean of v_g/v is 1 − |r|, where v_g is the group velocity and r the amplitude reflection of one interface. The output also shows where the conclusion fails: at 0.1 K, with a mean free path of 1 mm, modes below 10 GHz carry about 56 percent of the heat. The losses quoted for coherent and diffuse interfaces are model estimates, not measurements.

## Check in Python

```python
# Result under test: for classical Debye modes with lifetime A/omega^2 the heat
# conductivity is spread evenly over frequency, so modes below f_gap carry the
# share f_gap/f_cut. Removing a GHz gap alone hardly changes the conductivity.
# Symbols: v sound speed, A lifetime constant (tau = A/omega^2), kappa lattice
# conductivity, r amplitude reflection at an interface, mfp mean free path.
import numpy as np
from scipy.constants import k as kB, h, hbar, e, pi
from scipy.integrate import quad
from scipy.optimize import brentq

v, kappa0, f_cut, T = 4000.0, 50.0, 1e13, 300.0
f_low, f_gap = 5e9, 1e10
w_cut = 2*pi*f_cut
A = kappa0*2*pi**2*v/(kB*w_cut)


def close(a, b, tol):
    return abs(a - b) <= tol*abs(b)


def bose_weight(f, temperature):
    """Heat capacity of a mode divided by kB."""
    if temperature is None:
        return 1.0
    half = h*f/(2*kB*temperature)
    return (half/np.sinh(half))**2


def conductivity(lo, hi, rate, temperature=None):
    """Quadrature of (1/3) * heat capacity * v^2 * lifetime over frequency."""
    def integrand(f):
        w = 2*pi*f
        dos = 3*w**2/(2*pi**2*v**3)
        return 2*pi*kB*bose_weight(f, temperature)*dos*v**2/(3*rate(w))
    return quad(integrand, lo, hi, epsabs=0, epsrel=1e-9, limit=300)[0]


def clean(w):
    return w**2/A


# --- discrete plane waves in a periodic box: equal windows, equal heat ---
R = 60
n = np.arange(-R, R + 1, dtype=float)
nx, ny, nz = np.meshgrid(n, n, n, indexing="ij")
n2 = nx**2 + ny**2 + nz**2
n2[R, R, R] = np.inf
radius = np.sqrt(n2)/R
dk = w_cut/v/R
volume = (2*pi/dk)**3
cos2 = nz**2/n2
omega2 = (v*dk)**2*n2
mode_heat = 3*kB*v**2*cos2*A/omega2/volume
windows = []
for lo, hi in ((0.25, 0.5), (0.5, 0.75), (0.75, 1.0)):
    part = mode_heat[(radius > lo) & (radius <= hi)].sum()
    windows.append(part)
    assert close(part, kappa0*(hi - lo), 0.015)

total = conductivity(0, f_cut, clean)
below = conductivity(0, f_gap, clean)
in_gap = conductivity(f_low, f_gap, clean)
assert close(total, kappa0, 1e-7)
assert close(below/total, f_gap/f_cut, 1e-7)
assert close(in_gap/total, (f_gap - f_low)/f_cut, 1e-7)

# --- other lifetime exponents ---
power_share = {}
for p in (1.0, 2.5):
    def power_rate(w, p=p):
        return 1e12*(w/w_cut)**p
    s = (conductivity(0, f_gap, power_rate)
         / conductivity(0, f_cut, power_rate))
    assert close(s, (f_gap/f_cut)**(3 - p), 1e-5)
    power_share[p] = s

# --- Bose statistics at room temperature ---
bose_share = (conductivity(0, f_gap, clean, T)
              / conductivity(0, f_cut, clean, T))
xc = h*f_cut/(kB*T)
series = 1 - xc**2/36 + xc**4/1200 - xc**6/42336
assert close(bose_share, f_gap/f_cut/series, 2e-3)

# --- smaller acoustic zone (six atoms per cell) and bent dispersion ---
f_zone = f_cut/6**(1/3)
f_top = 2/pi*f_zone


def bent_share(temperature):
    """omega = omega_top*sin(y), y = pi*k/(2*k_zone), lifetime A/omega^2."""
    def heat(y):
        return (y/np.tan(y))**2*bose_weight(f_top*np.sin(y), temperature)
    low = quad(heat, 0, np.arcsin(f_gap/f_top))[0]
    return low/quad(heat, 0, pi/2)[0]


bent_classical, bent_bose = bent_share(None), bent_share(T)
bent_constant = pi*np.log(2) - pi**3/24
assert close(bent_classical, f_gap/f_top/bent_constant, 1e-4)

# --- elastic anisotropy: speed along z is 1.3 times that along x and y ---
speed_ratio = 1.3


def raw_speed(mu):
    return np.sqrt(1 - mu**2 + speed_ratio**2*mu**2)


scale = quad(lambda m: raw_speed(m)**-3, 0, 1)[0]**(1/3)
cx, cz = scale, scale*speed_ratio


def aniso_factor(axis):
    def v2(m):
        c = scale*raw_speed(m)
        if axis == "z":
            return cz**4*m**2/c**2
        return cx**4*(1 - m**2)/(2*c**2)
    top = quad(lambda m: v2(m)/(scale*raw_speed(m))**3, 0, 1)[0]
    return top/quad(lambda m: v2(m)/(scale*raw_speed(m))**2, 0, 1)[0]


freq = np.sqrt(cx**2*(nx**2 + ny**2) + cz**2*nz**2)/R
freq[R, R, R] = np.inf
for axis, comp, c in (("x", nx, cx), ("z", nz, cz)):
    heat = (c**2*comp/R/freq)**2/freq**2
    per_freq = heat[(freq > 0.3) & (freq <= 0.6)].sum()/0.3
    per_k = heat[(radius > 0.4) & (radius <= 1.0)].sum()/0.6
    assert close(per_freq/per_k, aniso_factor(axis), 0.02)
aniso_x = aniso_factor("x")*f_gap/f_cut
aniso_z = aniso_factor("z")*f_gap/f_cut


# --- point defects: both rates are equal at frequency f_d ---
def defect_share(f_d):
    return np.arctan(f_gap/f_d)/np.arctan(f_cut/f_d)


def defect_numbers(f_d):
    def rate(w):
        return w**2/A*(1 + (w/(2*pi*f_d))**2)
    low = conductivity(0, f_gap, rate)
    # split the range so that the narrow low-frequency part is resolved
    high = conductivity(f_gap, 10*f_d, rate) + conductivity(10*f_d, f_cut, rate)
    assert close(low/(low + high), defect_share(f_d), 1e-6)
    assert low < below
    return low + high, low/(low + high)


f_d1 = 5e11
kappa_d1, share_d1 = defect_numbers(f_d1)
f_d10 = brentq(lambda f: defect_share(f) - 0.1, 1e9, 1e12)
kappa_d10, share_d10 = defect_numbers(f_d10)


# --- size scattering with length L ---
def size_numbers(L):
    def rate(w):
        return w**2/A + v/L
    low = conductivity(0, f_gap, rate)
    tot = low + conductivity(f_gap, f_cut, rate)
    f_b = np.sqrt(v*A/L)/(2*pi)
    loss = f_b/f_cut*np.arctan(f_cut/f_b)
    assert close(1 - tot/kappa0, loss, 1e-5)
    assert low < below
    return 1 - tot/kappa0, low/tot


sample = 1e-3
sample_loss, sample_share = size_numbers(sample)


# --- quarter-wave stack: transfer matrices, numerical group velocity ---
def stack(Z):
    """Mean v_g/v and gap edges; frequency in units of the gap centre."""
    f = np.linspace(0, 2, 80001)
    phi = pi/2*f

    def layer(z):
        m = np.empty((f.size, 2, 2), complex)
        m[:, 0, 0] = m[:, 1, 1] = np.cos(phi)
        m[:, 0, 1] = 1j*np.sin(phi)/z
        m[:, 1, 0] = 1j*np.sin(phi)*z
        return m
    half_trace = np.trace(layer(1.0) @ layer(Z), axis1=1, axis2=2).real/2
    gap = np.abs(half_trace) > 1 + 1e-12
    half_q = np.arccos(np.clip(half_trace, -1, 1))/2
    step = np.abs(np.diff(half_q))
    open_cell = ~(gap[1:] | gap[:-1])
    speed = np.zeros(step.size)
    speed[open_cell] = np.diff(phi)[open_cell]/step[open_cell]
    return speed.mean(), f[gap].min(), f[gap].max()


for Z in (1.5, 3.0, 6.0):
    r = (Z - 1)/(Z + 1)
    mean_speed, lo, hi = stack(Z)
    assert close(mean_speed, 1 - r, 2e-3)
    assert close(hi - lo, 4/pi*np.arcsin(r), 2e-3)

Z = 3.0
r = (Z - 1)/(Z + 1)
mean_speed, edge_lo, edge_hi = stack(Z)
f_mid = (f_low + f_gap)/2
assert close(edge_lo*f_mid, f_low, 1e-3)
assert close(edge_hi*f_mid, f_gap, 1e-3)
layer_thickness = v/(4*f_mid)
period = 2*layer_thickness
first_loss = (1 - mean_speed)*2*f_mid/f_cut
f_coherent = np.sqrt(v*A/period)/(2*pi)
coherent_loss = (1 - mean_speed)*f_coherent/f_cut
diffuse_loss, diffuse_share = size_numbers(layer_thickness)

# --- cold, size-limited solid: constant mean free path ---
T_cold = 0.1


def constant_rate(w):
    return v/sample


cold_low = conductivity(0, f_gap, constant_rate, T_cold)
cold_all = cold_low + conductivity(f_gap, 3e11, constant_rate, T_cold)
cold_formula = (kB*sample/(2*pi**2*v**2)*(kB*T_cold/hbar)**3
                * 4*pi**4/15)
assert close(cold_all, cold_formula, 1e-6)

# --- electronic heat from the Wiedemann-Franz law ---
sigma = 1e4
kappa_el = pi**2/3*(kB/e)**2*sigma*T


def mfp(f):
    return v*A/(2*pi*f)**2


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}")


show("sound speed", v/1e3, "km/s")
show("lattice conductivity", kappa0, "W/(m K)")
show("cutoff frequency", f_cut/1e12, "THz")
show("temperature", T, "K")
show("lower gap edge", f_low/1e9, "GHz")
show("upper gap edge", f_gap/1e9, "GHz")
show("lifetime constant A", A, "1/s")
show("lifetime at 10 THz", A/w_cut**2*1e12, "ps")
show("lifetime at 10 GHz", A/(2*pi*f_gap)**2*1e6, "us")
show("mfp at 10 THz", mfp(f_cut)*1e9, "nm")
show("mfp at 1 THz", mfp(1e12)*1e9, "nm")
show("mfp at 10 GHz", mfp(f_gap)*1e3, "mm")
for i, part in enumerate(windows):
    show(f"box sum, frequency quarter {i + 2}", part, "W/(m K)")
show("formula, each quarter", kappa0/4, "W/(m K)")
show("share below 10 GHz", 100*below/total, "%")
show("conductivity below 10 GHz", below, "W/(m K)")
show("share inside gap", 100*in_gap/total, "%")
show("conductivity with gap removed", total - in_gap, "W/(m K)", ".3f")
show("share, lifetime exponent 1", 100*power_share[1.0], "%")
show("share, lifetime exponent 2.5", 100*power_share[2.5], "%")
show("h f_cut/(kB T)", xc, "(no unit)")
show("share with Bose statistics", 100*bose_share, "%")
show("acoustic cutoff, 6-atom cell", f_zone/1e12, "THz")
show("share with that cutoff", 100*f_gap/f_zone, "%")
show("top of bent branch", f_top/1e12, "THz")
show("share, bent branch, classical", 100*bent_classical, "%")
show("share, bent branch, Bose", 100*bent_bose, "%")
show("speed ratio z to x", speed_ratio, "(no unit)")
show("anisotropic share along x", 100*aniso_x, "%")
show("anisotropic share along z", 100*aniso_z, "%")
show("defect crossover, case 1", f_d1/1e9, "GHz")
show("conductivity, case 1", kappa_d1, "W/(m K)")
show("share below 10 GHz, case 1", 100*share_d1, "%")
show("defect crossover for 10 % share", f_d10/1e9, "GHz")
show("conductivity at 10 % share", kappa_d10, "W/(m K)")
show("sample size", sample*1e3, "mm")
show("conductivity loss, sample size", 100*sample_loss, "%")
show("share below 10 GHz, that sample", 100*sample_share, "%")
show("impedance ratio of stack", Z, "(no unit)")
show("interface amplitude reflection", r, "(no unit)")
show("stack gap, lower edge", edge_lo*f_mid/1e9, "GHz")
show("stack gap, upper edge", edge_hi*f_mid/1e9, "GHz")
show("layer thickness", layer_thickness*1e9, "nm")
show("stack period", period*1e9, "nm")
show("mean v_g/v over all bands", mean_speed, "(no unit)")
show("loss from 0-15 GHz bands and gap", 100*first_loss, "%")
show("mfp equals period at", f_coherent/1e12, "THz")
show("loss from coherent comb, estimate", 100*coherent_loss, "%")
show("loss from diffuse interfaces", 100*diffuse_loss, "%")
show("share below 10 GHz, diffuse", 100*diffuse_share, "%")
show("cold temperature", T_cold, "K")
show("share below 10 GHz when cold", 100*cold_low/cold_all, "%")
show("electrical conductivity", sigma/100, "S/cm")
show("electronic heat conductivity", kappa_el, "W/(m K)")
show("electronic part over lattice part", 100*kappa_el/kappa0, "%")
print("checks complete")
```

Printed output:

```
sound speed: 4 km/s
lattice conductivity: 50 W/(m K)
cutoff frequency: 10 THz
temperature: 300 K
lower gap edge: 5 GHz
upper gap edge: 10 GHz
lifetime constant A: 4.551e+15 1/s
lifetime at 10 THz: 1.153 ps
lifetime at 10 GHz: 1.153 us
mfp at 10 THz: 4.611 nm
mfp at 1 THz: 461.1 nm
mfp at 10 GHz: 4.611 mm
box sum, frequency quarter 2: 12.5 W/(m K)
box sum, frequency quarter 3: 12.51 W/(m K)
box sum, frequency quarter 4: 12.48 W/(m K)
formula, each quarter: 12.5 W/(m K)
share below 10 GHz: 0.1 %
conductivity below 10 GHz: 0.05 W/(m K)
share inside gap: 0.05 %
conductivity with gap removed: 49.975 W/(m K)
share, lifetime exponent 1: 0.0001 %
share, lifetime exponent 2.5: 3.162 %
h f_cut/(kB T): 1.6 (no unit)
share with Bose statistics: 0.1071 %
acoustic cutoff, 6-atom cell: 5.503 THz
share with that cutoff: 0.1817 %
top of bent branch: 3.503 THz
share, bent branch, classical: 0.3223 %
share, bent branch, Bose: 0.3247 %
speed ratio z to x: 1.3 (no unit)
anisotropic share along x: 0.1042 %
anisotropic share along z: 0.09413 %
defect crossover, case 1: 500 GHz
conductivity, case 1: 3.802 W/(m K)
share below 10 GHz, case 1: 1.315 %
defect crossover for 10 % share: 63.4 GHz
conductivity at 10 % share: 0.4959 W/(m K)
sample size: 1 mm
conductivity loss, sample size: 0.3368 %
share below 10 GHz, that sample: 0.006435 %
impedance ratio of stack: 3 (no unit)
interface amplitude reflection: 0.5 (no unit)
stack gap, lower edge: 5 GHz
stack gap, upper edge: 10 GHz
layer thickness: 133.3 nm
stack period: 266.7 nm
mean v_g/v over all bands: 0.5 (no unit)
loss from 0-15 GHz bands and gap: 0.075 %
mfp equals period at: 1.315 THz
loss from coherent comb, estimate: 6.575 %
loss from diffuse interfaces: 25.79 %
share below 10 GHz, diffuse: 1.299e-06 %
cold temperature: 0.1 K
share below 10 GHz when cold: 55.76 %
electrical conductivity: 100 S/cm
electronic heat conductivity: 0.07329 W/(m K)
electronic part over lattice part: 0.1466 %
checks complete
```
